**Noncollinear LSDA kernel and the limit of vanishing magnetization**

The program tests the kernel of an energy density $e(n,m)$: longitudinal part $e_{mm}$, transverse part $e_m/m$, with $n$ the density, $m$ the length of the magnetization vector and $e_m$ the amplitude of $B_{xc}$. It asserts that the kernel agrees with finite differences of an energy built from the eigenvalues of the spin density matrix, and that the magnetic block at $m=0$ is isotropic and equal to $e_{mm}(n,0)$. The functional, Slater exchange with Perdew–Wang correlation, is compared with libxc at one polarized density. Against fifty-digit arithmetic at the single density $r_s=4$ bohr, the direct quotient $e_m/m$ has errors up to 20 percent near $m/n=10^{-15}$, while the regularized form stays below $2\times10^{-11}$ at all sampled points. For a uniform gas at $r_s=4$ bohr, Newton's method with the regularized kernel reduces the weak-field residual by more than $10^{10}$ in one step; dropping the kernel at small $m$ makes this 24 steps, with the Stoner factor 0.369 as contraction per step. A field error of $10^{-6}$ hartree in the quotient reverses the sign of the transverse Jacobian below the magnetization that a real field of that size would induce. Further assertions cover the exchange kernel at low density and the growth of $|e_{mm}|$ near full polarization.

## Check in Python

```python
"""
Noncollinear LSDA kernel and its limit of vanishing magnetization.

Result under test: for E_xc = integral of e(n, m), m = |m_vec|, u = m_vec/m,
  K_nn = e_nn,  K_ni = e_nm u_i,
  K_ij = e_mm u_i u_j + (e_m/m) (delta_ij - u_i u_j).
For m -> 0 at fixed n > 0 the quotient e_m/m tends to e_mm(n, 0), but its
floating-point evaluation, or a field inconsistent with m, needs a cure.

Symbols (Hartree atomic units): n density, m magnetization (n_up - n_down),
zeta = m/n, e exchange-correlation energy per volume, t noninteracting kinetic
energy per volume, e_m = signed amplitude of B_xc, subscripts = derivatives.
Functional: Slater exchange + Perdew-Wang correlation.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf.dft import libxc

mp.mp.dps = 50
R = sp.Rational
n_s, m_s = sp.symbols("n m", positive=True)
zeta_s = m_s / n_s
rs_s = (3 / (4 * sp.pi * n_s)) ** R(1, 3)


def pw_function(A, a1, b1, b2, b3, b4):
    """Perdew-Wang interpolation function of r_s."""
    A, a1, b1, b2, b3, b4 = [R(x) for x in (A, a1, b1, b2, b3, b4)]
    x = sp.sqrt(rs_s)
    return -2 * A * (1 + a1 * rs_s) * sp.log(
        1 + 1 / (2 * A * (b1 * x + b2 * x**2 + b3 * x**3 + b4 * x**4)))


def spin_power(p):
    return (1 + zeta_s) ** p + (1 - zeta_s) ** p


ec_para = pw_function("0.0310907", "0.21370", "7.5957", "3.5876", "1.6382", "0.49294")
ec_ferro = pw_function("0.01554535", "0.20548", "14.1189", "6.1977", "3.3662", "0.62517")
stiffness = -pw_function("0.0168869", "0.11125", "10.357", "3.6231", "0.88026", "0.49671")
f_norm = 2 ** R(4, 3) - 2
f_zeta = (spin_power(R(4, 3)) - 2) / f_norm
f_curv = R(8, 9) / f_norm
e_x = -R(3, 8) * (3 / sp.pi) ** R(1, 3) * n_s ** R(4, 3) * spin_power(R(4, 3))
e_c = n_s * (ec_para + stiffness * f_zeta / f_curv * (1 - zeta_s**4)
             + (ec_ferro - ec_para) * f_zeta * zeta_s**4)
e_xc = e_x + e_c
t_kin = R(3, 20) * (3 * sp.pi**2) ** R(2, 3) * n_s ** R(5, 3) * spin_power(R(5, 3))

SERIES_SWITCH = 1e-3     # value of zeta below which the series is used


class SpinEnergy:
    """Double-precision derivatives of an energy density even in m."""

    def __init__(self, expr):
        def num(x):
            return sp.lambdify((n_s, m_s), x, "numpy")
        self.value = num(expr)
        self.d1 = num(sp.diff(expr, m_s))
        self.d2 = num(sp.diff(expr, m_s, 2))
        self.a = sp.lambdify(n_s, sp.diff(expr, m_s, 2).subs(m_s, 0), "numpy")
        self.c = sp.lambdify(n_s, sp.diff(expr, m_s, 4).subs(m_s, 0), "numpy")

    def quotient(self, n, m):
        """Regularized (first derivative)/m."""
        if m < SERIES_SWITCH * n:
            return self.a(n) + self.c(n) * m**2 / 6
        return self.d1(n, m) / m

    def gradient(self, n, mvec):
        return self.quotient(n, np.linalg.norm(mvec)) * mvec

    def hessian(self, n, mvec):
        m = np.linalg.norm(mvec)
        q = self.quotient(n, m)
        if m == 0:
            return q * np.eye(3)
        u = mvec / m
        return q * np.eye(3) + (self.d2(n, m) - q) * np.outer(u, u)


xc, kin, exch = SpinEnergy(e_xc), SpinEnergy(t_kin), SpinEnergy(e_x)


def high(expr):
    return sp.lambdify((n_s, m_s), expr, "mpmath")


E_hp = high(e_xc)
em_hp, emm_hp = high(sp.diff(e_xc, m_s)), high(sp.diff(e_xc, m_s, 2))
enm_hp, enn_hp = high(sp.diff(e_xc, n_s, m_s)), high(sp.diff(e_xc, n_s, 2))

r_s = 4.0
n = 3 / (4 * np.pi * r_s**3)
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print(f"r_s = {r_s:.1f} bohr, density n = {n:.6e} bohr^-3")


# --- Kernel against the numerical Hessian of the matrix-defined energy ------
def energy_from_matrix(x):
    """Energy density from the eigenvalues of the 2x2 spin density matrix."""
    d, mx, my, mz = x
    rho = mp.matrix([[mp.mpc((d + mz) / 2), mp.mpc(mx, -my) / 2],
                     [mp.mpc(mx, my) / 2, mp.mpc((d - mz) / 2)]])
    ev = mp.eigh(rho, eigvals_only=True)
    return E_hp(ev[0] + ev[1], abs(ev[1] - ev[0]))


def difference_derivatives(x, h=mp.mpf("1e-12")):
    def shifted(*moves):
        y = list(x)
        for i, s in moves:
            y[i] += s * h
        return energy_from_matrix(y)
    grad = np.array([float((shifted((i, 1)) - shifted((i, -1))) / (2 * h))
                     for i in range(4)])
    hess = np.zeros((4, 4))
    for i in range(4):
        for j in range(i, 4):
            s = (shifted((i, 1), (j, 1)) - shifted((i, 1), (j, -1))
                 - shifted((i, -1), (j, 1)) + shifted((i, -1), (j, -1)))
            hess[i, j] = hess[j, i] = float(s / (4 * h * h))
    return grad, hess


u = np.array([2.0, -1.0, 2.0]) / 3
m = 0.3 * n
grad_fd, hess_fd = difference_derivatives([mp.mpf(float(v)) for v in (n, *(m * u))])
em, emm, enm, enn = [float(g(mp.mpf(n), mp.mpf(m)))
                     for g in (em_hp, emm_hp, enm_hp, enn_hp)]
kernel = np.zeros((4, 4))
kernel[0, 0] = enn
kernel[0, 1:] = kernel[1:, 0] = enm * u
kernel[1:, 1:] = emm * np.outer(u, u) + em / m * (np.eye(3) - np.outer(u, u))
dev = np.max(np.abs(kernel - hess_fd)) / np.max(np.abs(kernel))
assert dev < 1e-10
print(f"At zeta = {m/n:.2f}: B_xc amplitude e_m = {em:.6f} hartree")
print(f"  transverse e_m/m  = {em/m:.5f} hartree bohr^3")
print(f"  longitudinal e_mm = {emm:.5f} hartree bohr^3")
print(f"  mixed e_nm = {enm:.5f}, charge e_nn = {enn:.5f} hartree bohr^3")
print(f"  kernel vs numerical Hessian, relative deviation = {dev:.1e}")

omega = np.array([0.3, 0.8, -0.5])
lhs = hess_fd[1:, 1:] @ np.cross(omega, m * u)
rhs = np.cross(omega, grad_fd[1:])
assert np.allclose(lhs, rhs, rtol=1e-9, atol=1e-13)

# exactly at m = 0 the Hessian exists and is isotropic
a0 = float(xc.a(n))
_, hess_zero = difference_derivatives([mp.mpf(n), mp.mpf(0), mp.mpf(0), mp.mpf(0)])
assert np.allclose(hess_zero[1:, 1:], a0 * np.eye(3), rtol=1e-9, atol=1e-9)
assert np.max(np.abs(hess_zero[0, 1:])) < 1e-9
print(f"Limit m -> 0: a = e_mm(n,0) = {a0:.5f} hartree bohr^3"
      f" = {a0*hartree_ev:.3f} eV bohr^3")

# anisotropy of the kernel vanishes as c m^2/3
ms = mp.mpf(n) * mp.mpf("1e-4")
aniso = float((emm_hp(mp.mpf(n), ms) - em_hp(mp.mpf(n), ms) / ms) / ms**2)
assert abs(aniso / (xc.c(n) / 3) - 1) < 1e-4
print(f"Anisotropy (e_mm - e_m/m)/m^2 at zeta=1e-4: {aniso:.4e} hartree bohr^9")
print(f"  series value c/3 = {xc.c(n)/3:.4e} hartree bohr^9")


# --- Independent library: functional values and roundoff --------------------
def library_derivatives(dens, mag):
    out = libxc.eval_xc("lda,pw_mod", ((dens + mag) / 2, (dens - mag) / 2),
                        spin=1, deriv=2)
    v, f = np.asarray(out[1][0]), np.asarray(out[2][0])
    return (v[:, 0] - v[:, 1]) / 2, (f[:, 0] - 2 * f[:, 1] + f[:, 2]) / 4


lib_em, lib_emm = library_derivatives(np.array([n]), np.array([m]))
# published parameters are rounded, so agreement is asked to 1e-5 only
assert abs(lib_em[0] / em - 1) < 1e-5 and abs(lib_emm[0] / emm - 1) < 1e-5
dens = np.linspace(0.5 * n, 2 * n, 200)
lib_em, _ = library_derivatives(dens, 1e-14 * dens)
lib_err = np.max(np.abs(lib_em / (1e-14 * dens) / xc.a(dens) - 1))
assert lib_err > 1e-3
print(f"libxc quotient e_m/m at zeta=1e-14: max relative error = {lib_err:.1e}")

print("Max relative error of e_m/m near zeta:  raw      regularized")
raw_errors = {}
for z in (1e-15, 1e-12, 1e-9, 1e-6, 5e-4, 1e-3, 1e-1):
    raw, reg = [], []
    for factor in np.linspace(1.01, 1.9, 20):
        mag = float(z * factor * n)
        ref = em_hp(mp.mpf(n), mp.mpf(mag)) / mp.mpf(mag)
        raw.append(abs(float(mp.mpf(float(xc.d1(n, mag) / mag)) / ref - 1)))
        reg.append(abs(float(mp.mpf(float(xc.quotient(n, mag))) / ref - 1)))
    raw_errors[z] = max(raw)
    assert max(reg) < 2e-11
    print(f"  {z:.0e}                             {max(raw):.1e}    {max(reg):.1e}")
assert raw_errors[1e-15] > 1e-2 and raw_errors[1e-12] > 1e-6


# --- Newton steps for the uniform gas in a magnetic field -------------------
def newton(field, drop_below=0.0, rel_tol=1e-10, max_steps=100):
    """Solve grad(t + e) + field = 0 from m = 0; xc kernel dropped if asked."""
    mvec, residuals = np.zeros(3), []
    for _ in range(max_steps):
        res = kin.gradient(n, mvec) + xc.gradient(n, mvec) + field
        residuals.append(np.linalg.norm(res))
        if residuals[-1] < rel_tol * np.linalg.norm(field):
            return mvec, residuals
        jac = kin.hessian(n, mvec)
        if np.linalg.norm(mvec) >= drop_below * n:
            jac = jac + xc.hessian(n, mvec)
        mvec = mvec - np.linalg.solve(jac, res)
    raise RuntimeError("Newton iteration did not converge")


inv_chi0 = float(kin.a(n))
stoner = -a0 / inv_chi0
assert 0 < stoner < 1
print(f"1/chi_0 = {inv_chi0:.5f} hartree bohr^3, Stoner factor I = {stoner:.5f}")
print(f"Jacobian at m=0: (1-I)/chi_0 = {inv_chi0+a0:.5f} hartree bohr^3")

b_dir = np.array([1.0, 2.0, 2.0]) / 3
b_strong = 5e-3
m_sol, res_strong = newton(b_strong * b_dir)
best = minimize_scalar(lambda x: kin.value(n, x) + xc.value(n, x) - b_strong * x,
                       bounds=(0, 0.9 * n), method="bounded",
                       options={"xatol": 1e-13})
assert abs(np.linalg.norm(m_sol) / best.x - 1) < 1e-4   # flat energy minimum
assert np.allclose(m_sol / np.linalg.norm(m_sol), -b_dir, atol=1e-9)
assert len(res_strong) <= 7
print(f"Newton from m=0, field {b_strong:.0e} hartree:"
      f" zeta = {np.linalg.norm(m_sol)/n:.5f}")
print("  residuals (hartree): " + " ".join(f"{x:.1e}" for x in res_strong))

b_weak, cutoff = 4e-6, 1e-3
m_weak, res_good = newton(b_weak * b_dir)
m_drop, res_drop = newton(b_weak * b_dir, drop_below=cutoff)
assert np.linalg.norm(m_weak) < cutoff * n
assert np.allclose(m_weak, m_drop, rtol=1e-8, atol=0)
rate = res_drop[5] / res_drop[4]
assert abs(rate / stoner - 1) < 1e-5
assert len(res_drop) > 3 * len(res_good)
print(f"Weak field {b_weak:.0e} hartree: zeta = {np.linalg.norm(m_weak)/n:.3e}")
print(f"  steps to reduce residual by 1e10, full kernel: {len(res_good)-1}")
print(f"  steps with kernel dropped below zeta={cutoff:.0e}: {len(res_drop)-1}")
print(f"  measured contraction per step = {rate:.5f}")

# --- A field inconsistent with m: sign change of the transverse Jacobian ----
delta_b = 1e-6


def lowest_noisy_eigenvalue(mag):
    """Jacobian whose transverse quotient uses the field amplitude B - delta_b."""
    noisy = (xc.quotient(n, mag) * mag - delta_b) / mag
    proj = np.outer(u, u)
    jac = (kin.hessian(n, mag * u) + xc.d2(n, mag) * proj
           + noisy * (np.eye(3) - proj))
    return np.linalg.eigvalsh(jac)[0]


m_crit = brentq(lowest_noisy_eigenvalue, 1e-9, 1e-6, xtol=1e-18, rtol=1e-12)
m_induced = np.linalg.norm(newton(delta_b * b_dir)[0])
m_linear = delta_b / (inv_chi0 + a0)
assert abs(m_crit / m_induced - 1) < 1e-7
assert abs(m_crit / m_linear - 1) < 1e-6
half = lowest_noisy_eigenvalue(m_crit / 2)
assert abs(half / (inv_chi0 + a0) + 1) < 1e-6
print(f"Field error {delta_b:.0e} hartree: sign change at m_c = {m_crit:.4e} bohr^-3")
print(f"  m_c/n = {m_crit/n:.4e}; magnetization induced by that field ="
      f" {m_induced:.4e} bohr^-3")
print(f"  transverse Jacobian at m_c/2 = {half:.5f} hartree bohr^3")

# --- Separate singular limits: low density and full polarization ------------
n_floor = 1e-10
a_x = float(exch.a(n_floor))
assert abs(a_x / (-(3 / np.pi) ** (1 / 3) / 3 * n_floor ** (-2 / 3)) - 1) < 1e-10
a_tot = float(xc.a(n_floor))
assert abs(a_tot) < abs(a_x)


def tail_integrand(r):
    """Exchange quadratic form, delta m = n, for the model density exp(-2r)/pi."""
    d = np.exp(-2 * r) / np.pi
    return 4 * np.pi * r**2 * abs(exch.a(d)) * d**2


r_floor = -0.5 * np.log(np.pi * n_floor)
inner = quad(tail_integrand, 0, r_floor, epsabs=1e-14)[0]
outer = quad(tail_integrand, r_floor, r_floor + 25, epsabs=0, epsrel=1e-8)[0]
assert outer / (inner + outer) < 1e-8
print(f"n = {n_floor:.0e} bohr^-3: exchange part of a = {a_x:.4e},"
      f" total a = {a_tot:.4e} hartree bohr^3")
print(f"  share of exchange quadratic form below this density = {outer/(inner+outer):.1e}")

nm = mp.mpf(n)
minor = [mp.mpf("1e-9"), mp.mpf("1e-12")]        # n_down/n
long_ratio = float(emm_hp(nm, nm * (1 - 2 * minor[1]))
                   / emm_hp(nm, nm * (1 - 2 * minor[0])))
trans = [float(em_hp(nm, nm * (1 - 2 * x)) / (nm * (1 - 2 * x))) for x in minor]
assert abs(long_ratio / 1000 ** (2 / 3) - 1) < 1e-3
assert abs(trans[1] / trans[0] - 1) < 1e-2
print(f"Minority density lowered 1000-fold: |e_mm| grows by factor {long_ratio:.3f}")
print(f"  e_m/m changes from {trans[0]:.4f} to {trans[1]:.4f} hartree bohr^3")

print("all good")
```

Printed output:

```
r_s = 4.0 bohr, density n = 3.730194e-03 bohr^-3
At zeta = 0.30: B_xc amplitude e_m = -0.008615 hartree
  transverse e_m/m  = -7.69870 hartree bohr^3
  longitudinal e_mm = -7.91592 hartree bohr^3
  mixed e_nm = 1.30269, charge e_nn = -15.60502 hartree bohr^3
  kernel vs numerical Hessian, relative deviation = 5.7e-17
Limit m -> 0: a = e_mm(n,0) = -7.58130 hartree bohr^3 = -206.298 eV bohr^3
Anisotropy (e_mm - e_m/m)/m^2 at zeta=1e-4: -2.0180e+05 hartree bohr^9
  series value c/3 = -2.0180e+05 hartree bohr^9
libxc quotient e_m/m at zeta=1e-14: max relative error = 1.3e-01
Max relative error of e_m/m near zeta:  raw      regularized
  1e-15                             2.0e-01    5.3e-16
  1e-12                             4.9e-04    5.3e-16
  1e-09                             3.0e-07    5.3e-16
  1e-06                             2.0e-10    5.9e-16
  5e-04                             7.2e-13    1.2e-13
  1e-03                             2.0e-13    2.0e-13
  1e-01                             2.9e-15    2.9e-15
1/chi_0 = 20.57069 hartree bohr^3, Stoner factor I = 0.36855
Jacobian at m=0: (1-I)/chi_0 = 12.98939 hartree bohr^3
Newton from m=0, field 5e-03 hartree: zeta = 0.10318
  residuals (hartree): 5.0e-03 5.7e-07 2.9e-14
Weak field 4e-06 hartree: zeta = 8.255e-05
  steps to reduce residual by 1e10, full kernel: 1
  steps with kernel dropped below zeta=1e-03: 24
  measured contraction per step = 0.36855
Field error 1e-06 hartree: sign change at m_c = 7.6986e-08 bohr^-3
  m_c/n = 2.0639e-05; magnetization induced by that field = 7.6986e-08 bohr^-3
  transverse Jacobian at m_c/2 = -12.98939 hartree bohr^3
n = 1e-10 bohr^-3: exchange part of a = -1.5236e+06, total a = 7.6487e+04 hartree bohr^3
  share of exchange quadratic form below this density = 9.7e-11
Minority density lowered 1000-fold: |e_mm| grows by factor 100.001
  e_m/m changes from -11.7580 to -11.7699 hartree bohr^3
all good
```
